# Why the cosine cutoff keeps forces continuous but lets force constants jump

Heat a crystal described by a neural-network potential, and its lattice usually expands. Each atom is described by its neighbours within a cutoff radius, and at some lattice parameter a whole shell of neighbours passes through that radius. The energy shows no step, and neither does the pressure. Yet a bulk modulus or phonon frequency calculated for the static lattice can differ by a finite amount on the two sides of the crossing. The cause lies in how the cutoff function ends.

## The last piece of the cosine

In a Behler-Parrinello potential the total energy is a sum of atomic energies, each the output of a network whose inputs describe the surroundings of one atom. Neighbours are faded out by

$$
f(r)=\begin{cases}\tfrac12\left[\cos(\pi r/r_c)+1\right], & r\le r_c,\\ 0, & r>r_c.\end{cases}
$$

Inside the cutoff, each differentiation of the cosine brings down a factor $\pi/r_c$:

$$
f'(r)=-\frac{\pi}{2r_c}\sin\frac{\pi r}{r_c},\qquad
f''(r)=-\frac{\pi^2}{2r_c^2}\cos\frac{\pi r}{r_c}.
$$

At $r_c$ the argument is $\pi$, where the cosine is $-1$ and the sine is zero. Approached from inside, therefore,

$$
f(r_c^-)=0,\qquad f'(r_c^-)=0,\qquad f''(r_c^-)=+\frac{\pi^2}{2r_c^2}.
$$

Outside, $f$ is identically zero and so are all its derivatives. The value and the slope match; the curvature does not. The cosine has its minimum at $r_c$; there its slope is zero but its curvature is positive.

With $d=r_c-r$ the distance still to go, the expansion inside is

$$
f\simeq\tfrac12 f''(r_c^-)\,d^2=\frac{\pi^2d^2}{4r_c^2}.
$$

The function ends as half a parabola joined to a flat line. For $r_c=0.645$ nm the inner curvature is $11.86\ \mathrm{nm^{-2}}$. At $d=0.010$ nm the slope is $-0.119\ \mathrm{nm^{-1}}$, and at $d=0.001$ nm it is $-0.012\ \mathrm{nm^{-1}}$: it fades in proportion to $d$. The curvature is 11.85 and $11.86\ \mathrm{nm^{-2}}$ at the same two places. It does not fade at all.

## From the cutoff to forces and force constants

Let atoms $i$ and $j$ be the pair that crosses, with separation $r$ and unit vector $\mathbf n$ from $i$ to $j$. Wherever their cutoff factor occurs in the energy, call its value $F=f(r)$. All other dependence on the positions is collected in $\mathbf R$, so that

$$
E=\Phi(F,\mathbf R).
$$

I assume that $\Phi$ is smooth. This requires smooth activation functions, such as tanh, smooth uncut parts of the descriptors, and no other pair at the cutoff at that moment. The form covers both radial descriptors and angular ones, in which $F$ multiplies the cutoff factors of other pairs.

Write $\partial_a$ for the derivative with respect to one Cartesian coordinate of one atom, and $\Phi_a$ for the same derivative taken at fixed $F$. The chain rule gives

$$
\partial_aE=\Phi_a+\Phi_F\,f'(r)\,\partial_ar .
$$

The force is minus this. At the crossing $F$ is continuous, so $\Phi_a$ and $\Phi_F$ are continuous too, and the last term goes to zero with $f'$. The force therefore has the same limit on both sides.

Differentiating once more, with respect to a second coordinate $b$, produces

$$
\begin{aligned}
\partial_a\partial_bE={}&\Phi_{ab}+f'\left(\Phi_{Fa}\,\partial_br+\Phi_{Fb}\,\partial_ar\right)
+\Phi_{FF}f'^2\,\partial_ar\,\partial_br\\
&+\Phi_F f'\,\partial_a\partial_br+\Phi_F f''\,\partial_ar\,\partial_br .
\end{aligned}
$$

The first term is continuous. The next three groups contain $f'$ and vanish at $r_c$; among them is the term from the rotation of the bond, $\partial_a\partial_br$. The last term survives on the inside and is absent on the outside. Counting every jump as inside minus outside,

$$
\Delta(\partial_a\partial_bE)=C\,\frac{\pi^2}{2r_c^2}\,\partial_ar\,\partial_br,
\qquad C=\left.\frac{\partial\Phi}{\partial F}\right|_{F=0}.
$$

Moving $j$ along $\mathbf n$ lengthens the bond and moving $i$ along $\mathbf n$ shortens it, so $\partial r/\partial\mathbf r_j=\mathbf n$ and $\partial r/\partial\mathbf r_i=-\mathbf n$. The $3\times3$ blocks of the Hessian jump by

$$
\Delta H_{ii}=\Delta H_{jj}=C\frac{\pi^2}{2r_c^2}\,\mathbf n\mathbf n^{T},\qquad
\Delta H_{ij}=-C\frac{\pi^2}{2r_c^2}\,\mathbf n\mathbf n^{T}.
$$

This is the Hessian of a spring along the bond, of stiffness $C\pi^2/(2r_c^2)$, that is present on one side and missing on the other. If several pairs cross together, their springs add: terms that couple two different pairs contain a product of two first derivatives $f'$, and these vanish.

The coefficient $C$ decides whether there is a jump. For radial descriptors

$$
G_{im}=\sum_{j\ne i}g_m(r_{ij})f(r_{ij}),
$$

the pair enters the surroundings of both its atoms, and

$$
C=\sum_m\left(\frac{\partial E_i}{\partial G_{im}}+\frac{\partial E_j}{\partial G_{jm}}\right)g_m(r_c).
$$

The jump is absent if this sum happens to vanish, and negligible if every $g_m$ has already died out at $r_c$. Hence force constants can jump, but need not.

## A network small enough to follow

Take two radial descriptors with $g_m(r)=e^{-\eta_mr^2}$, where $\eta_1=40$ and $\eta_2=4\ \mathrm{nm^{-2}}$. Each feeds one tanh node, and the atomic energy is

$$
E_i=w_1\tanh\frac{G_{i1}}{2}+w_2\tanh\frac{G_{i2}}{10}.
$$

An isolated atom has zero energy. The narrow descriptor senses mainly the nearest neighbours, while the broad one reaches to the cutoff. The two weights follow from two conditions on an fcc crystal: a cohesive energy of 3.4 eV per atom, and zero pressure at a lattice parameter $a_0=0.405$ nm. Both are rough values for aluminium. The result is $w_1=11.87$ eV, which makes the first node repulsive, and $w_2=-8.03$ eV, which makes the second attractive.

The Hessian formula can be tried first where no symmetry helps it. Place five atoms at $(0,0,0)$, $r_c(2,1,2)/3$, $(0.25,0,0.15)$, $(0.10,0.28,0.20)$ and $(0.35,0.25,0.15)$ nm. The first two are exactly one cutoff radius apart. Differentiating the energy numerically on both sides of the crossing gives a jump of $3.587\ \mathrm{eV/nm^2}$ in the $ij$ block, projected on the bond. The formula gives the same number. It is positive because $C$ is negative here and the $ij$ block carries a minus sign.

Now add to each atomic energy an angular node, $(1\ \mathrm{eV})\tanh A_i$, with

$$
A_i=\sum_{k<l}(1+\cos\theta_{kil})\,e^{-\eta_2(r_{ik}^2+r_{il}^2+r_{kl}^2)}f_{ik}f_{il}f_{kl}.
$$

The jump becomes $2.258\ \mathrm{eV/nm^2}$, again from both routes. The angular term thus changes $C$ but not the mechanism. In a triple, the crossing factor is multiplied by the two other cutoff factors, so a third atom contributes only if it lies within the cutoff of both members of the pair.

## A whole shell crosses

In the fcc crystal the fifth shell has 24 atoms at distance $a\sqrt{5/2}$. At $a_0$ this is 0.6404 nm, just inside the cutoff. The shell reaches $r_c$ when

$$
a_\times=\frac{0.645\ \mathrm{nm}}{\sqrt{5/2}}=0.4079\ \mathrm{nm},
$$

an expansion of about 0.7 % from $a_0$.

All atoms are equivalent, so it is convenient to use the coefficient per atom,

$$
c=\sum_m\frac{\partial E_i}{\partial G_{im}}\,g_m(r_c),\qquad C=2c .
$$

At the crossing the network slopes are 5.840 and $-0.5047$ eV, while $g_1(r_c)=5.9\times10^{-8}$ and $g_2(r_c)=0.1894$. The narrow descriptor contributes $3\times10^{-7}$ eV to $c$ and the broad one $-0.0956$ eV. The steep repulsive node is irrelevant here because its Gaussian has vanished long before the cutoff. Each crossing pair loses or gains a spring of stiffness

$$
2c\,\frac{\pi^2}{2r_c^2}=2(-0.0956\ \mathrm{eV})(11.86\ \mathrm{nm^{-2}})
=-2.27\ \mathrm{eV/nm^2},
$$

or $-0.36$ N/m.

The negative sign has a simple meaning. Just inside the cutoff the pair adds the energy $2c\,\pi^2d^2/(4r_c^2)$, which falls as the atoms approach. The attraction begins at zero and grows with $d$, and an attraction that strengthens on approach is a negative stiffness. At $d=0.010$ nm it amounts to about $2\times0.0956\times0.119=0.023$ eV/nm, if the small change of $g_2$ over that distance is neglected. The force is still weak there, although the force constant has already taken its full step.

**Bulk modulus.** Let $e$ be the energy per atom and $\Omega=a^3/4$ the atomic volume. The pressure is $-de/d\Omega$, and $B=\Omega\,d^2e/d\Omega^2$. Under uniform strain all $N=24$ distances in the shell change together, so the second derivative of $e$ with respect to $r$ jumps by $Nc\,\pi^2/(2r_c^2)$. Since $r\propto\Omega^{1/3}$, we have $dr/d\Omega=r/(3\Omega)$. The term with $d^2r/d\Omega^2$ multiplies a first derivative, which is continuous, and drops out of the jump. At $r=r_c$,

$$
\Delta B=\Omega\left(\frac{r_c}{3\Omega}\right)^2\frac{\pi^2Nc}{2r_c^2}
=\frac{\pi^2Nc}{18\,\Omega}.
$$

The cutoff radius has cancelled: a larger radius lowers the curvature of $f$, but the same strain then moves the shell farther. It remains indirectly in $c$, $N$ and $\Omega$. With $\Omega=0.01697\ \mathrm{nm^3}$,

$$
\Delta B=\frac{\pi^2\times24\times(-0.0956\ \mathrm{eV})}{18\times0.01697\ \mathrm{nm^3}}
\simeq-74\ \mathrm{eV/nm^3}\simeq-11.9\ \mathrm{GPa}.
$$

Numerical strain derivatives of the crystal energy give 62.0 GPa just inside and 73.9 GPa just outside, the same difference. The pressure is $-1.412$ GPa on both sides; it is negative because the static lattice has been stretched beyond its equilibrium.

Followed along the expansion, the model behaves oddly. Its bulk modulus is 68.5 GPa at $a_0$, has fallen to 62.0 GPa when the shell reaches the cutoff, and then rises at once by 19 % of that value. The stretched crystal is suddenly stiffer than the unstretched one, because the 24 negative springs attached to each atom, each shared with a neighbour, have been removed.

**A phonon.** In the longitudinal mode at the zone-boundary point X, successive (002) planes move by $+u$ and $-u$ along $z$. The energy per atom is $\tfrac12M\omega^2u^2$, so its second derivative with respect to $u$ is $M\omega^2$. A neighbour in an oppositely moving plane is displaced by $2u$ relative to the central atom, up or down, which changes its distance by $2un_z$ in magnitude to first order. Neighbours that move with the atom contribute nothing. Therefore

$$
\Delta(M\omega^2)=c\,\frac{\pi^2}{2r_c^2}\sum(2n_z)^2
=\frac{2\pi^2c}{r_c^2}\sum n_z^2 .
$$

The shell vectors are the signed permutations of $(3,1,0)\,a/2$. Oppositely moving planes have odd $z$ index. Eight atoms have $z$ index $\pm3$ and $n_z^2=0.9$; eight have $\pm1$ and $n_z^2=0.1$. The sum is $7.2+0.8=8$, and the jump is $-36.3\ \mathrm{eV/nm^2}$. Frozen displacements give $1056\ \mathrm{eV/nm^2}$ inside and $1092\ \mathrm{eV/nm^2}$ outside, in agreement. The frequency rises from 9.78 to 9.95 THz as the shell leaves, by 1.7 %.

The relative change of $M\omega^2$ is 3.4 %, much less than that of $B$. One reason is the weight given to distant bonds. A uniform strain changes each bond in proportion to its length, so the curvature of a bond enters $B$ with weight $r^2$. This is five times larger for the fifth shell than for the first. In the phonon the relative displacement is at most $2u$ at any distance, and no such weight appears.

## What a finite displacement sees

Force constants are often obtained from forces at two displaced positions. Suppose the bond is stretched and compressed by $h$ about a length $r_c-d_0$, with $|d_0|<h$. The stretched bond lies outside the cutoff and contributes no force from this pair. The compressed one lies $d_0+h$ inside, where the slope of the pair energy is $-C\pi^2(d_0+h)/(2r_c^2)$ to leading order. The central difference of the two slopes is

$$
\frac{0+C\pi^2(d_0+h)/(2r_c^2)}{2h}
=C\frac{\pi^2}{2r_c^2}\,\frac{1+d_0/h}{2}.
$$

The step has become a ramp of width $2h$, and at the crossing itself half of the spring is reported. Near a crossing the result thus depends on $h$, however accurately the forces are computed. Reducing $h$ does not cure this; it narrows the ramp towards the true step.

## The model beside warm aluminium

The bulk modulus and phonon frequency of the model were not fitted, but they are of the right size: real aluminium has a bulk modulus of roughly 75 GPa and a longitudinal frequency at X of roughly 10 THz. This agreement depends on the chosen exponents and scales and does not validate so small a network. Its resistance to shear is in fact wrong: at $a_0$ the modulus $(C_{11}-C_{12})/2$ is about $-1$ GPa, whereas in aluminium it is clearly positive. The model's fcc lattice is thus unstable against a tetragonal distortion until the fifth shell has left the cutoff, and the crystal values above apply to a lattice held cubic. The jump has no counterpart in the real crystal. It belongs to this network and this cutoff, and another network fitted to the same crystal may have a different $c$. It is not a property of the metal.

A rough expansion coefficient of $2.5\times10^{-5}\ \mathrm{K^{-1}}$, with $a_0$ assigned to 300 K, puts the crossing near 590 K. At that temperature the assumption of a static lattice fails badly. In the classical limit the mean square displacement $\langle u^2\rangle$ of an atom along one direction is, in this cubic crystal, the average of $k_BT/(M\omega^2)$ over all modes. The average of $1/\omega^2$ over a Debye spectrum is $3/\omega_D^2$, and with $\hbar\omega_D=k_B\Theta$,

$$
\langle u^2\rangle=\frac{3\hbar^2T}{Mk_B\Theta^2}.
$$

For aluminium's rough $\Theta=400$ K, used here in place of the model's own phonons, and with the motions of the two atoms taken as uncorrelated, the pair distance has a spread $\sqrt{2\langle u^2\rangle}=0.020$ nm. The leading quantum correction multiplies $k_BT/(M\omega^2)$ by $1+(\hbar\omega/k_BT)^2/12$ for each mode. After averaging, it raises the mean square by the fraction $\Theta^2/(36T^2)$, about 1 %. Thermal expansion from $a_0$ to the crossing moves the shell by only 0.0046 nm, so atoms of this shell pass in and out of the cutoff all the time.

Consider a window of 0.1 % in lattice parameter on either side of the crossing. In the static crystal the entire shell changes sides within it. With a Gaussian distribution of that spread, the share of the shell inside the cutoff changes by only 2.6 percentage points. The thermally averaged curvature therefore varies smoothly, and the sharp step belongs to calculations that take second derivatives at fixed lattice sites, such as harmonic phonons evaluated at a series of volumes. The missing or added springs are still there in the moving crystal; they are spread over a wide range of expansion.

## Removing the step, and what cannot be removed this way

If the mismatch of $f''$ is the cause, a cutoff without it should leave the Hessian continuous. Squaring the cosine function provides one:

$$
(f^2)''=2f'^2+2ff''\;\longrightarrow\;0\quad\text{at } r_c .
$$

In the five-atom cluster with the angular node, with weights and positions held fixed, this replacement reduces the jump from $2.258\ \mathrm{eV/nm^2}$ to less than $10^{-6}\ \mathrm{eV/nm^2}$, a residue of the finite differences. Near the cutoff $f^2\simeq\pi^4d^4/(16r_c^4)$, so the first derivative that can jump is now the fourth. The price is a stronger damping at intermediate distances: at $r_c/2$ the factor is $1/4$ instead of $1/2$. The potential is a different one inside the cutoff, and its weights would have to be fitted again.

Any other cutoff whose value, slope and curvature all vanish at $r_c$, such as $\tanh^3(1-r/r_c)$, also removes the step. Two further measures only shift or weaken it. Moving $r_c$ into a gap between shells shifts the crossing to another strain. Descriptors that are small at $r_c$ make $C$ small, as the narrow Gaussian shows, but they also carry little information about distant neighbours.

A smoother cutoff does not remove discontinuities that come from kinks in the network itself. With a piecewise linear activation function, $\partial E_i/\partial G_{im}$ can jump when an input passes a kink, and the force contains this factor. Then even the forces can be discontinuous, at places unrelated to $r_c$. The continuity of forces shown above rests on both conditions together: a cutoff whose slope vanishes at its end, and a network that is smooth in its inputs. The numerical output below lists the main values for the cluster and the crystal; the shear modulus is not among them.

## Calculated quantities

```
cutoff radius rc = 0.645 nm
f'(rc) from inside, numerical = 7.0e-08 nm^-1 (magnitude)
f''(rc) inside: numerical 11.862, formula 11.862 nm^-2
f'' outside = 0 (function is identically zero there)
at rc-0.010 nm: f = 5.930e-04, f' = -0.1186 nm^-1, f'' = 11.848 nm^-2
at rc-0.001 nm: f = 5.931e-06, f' = -0.0119 nm^-1, f'' = 11.862 nm^-2
cluster ij Hessian jump, radial: numerical 3.587, formula 3.587 eV/nm^2
cluster ij Hessian jump, radial+angular: numerical 2.258, formula 2.258 eV/nm^2
same, squared cosine: magnitude 6.8e-07 eV/nm^2
Gaussian exponents = 40, 4 nm^-2
tanh scales = 2, 10
rough Al inputs: a0 = 0.405 nm, cohesive energy = 3.4 eV
fitted output weights = 11.868, -8.028 eV
model bulk modulus at a0 = 68.5 GPa
fifth shell: 24 atoms at 0.6404 nm for a0
crossing lattice parameter = 0.40793 nm
atomic volume at crossing = 0.01697 nm^3
descriptors at crossing = 0.2531, 7.0794
dE/dG at crossing = 5.8400, -0.5047 eV
g(rc) = 5.93e-08, 0.1894
contributions to c = 3.46e-07, -0.09557 eV
c = -0.09557 eV
pair force-constant jump (in-out) = -2.267 eV/nm^2 = -0.363 N/m
pressure inside, outside = -1.4120, -1.4120 GPa
bulk modulus inside, outside = 62.02, 73.89 GPa
bulk modulus jump (in-out): numerical -11.873, formula -11.873 GPa
sum of n_z^2 over oppositely moving shell atoms = 8.0
X phonon M omega^2 inside, outside = 1055.95, 1092.23 eV/nm^2
M omega^2 jump (in-out): numerical -36.276, formula -36.276 eV/nm^2
X phonon frequency inside, outside = 9.780, 9.947 THz
rough inputs: expansion = 2.5e-05 1/K, Debye = 400 K
rough crossing temperature = 589 K
thermal spread of pair distance = 0.0199 nm
leading quantum correction to mean square = 1.3 %
half-width of expansion window = 0.1 % of lattice parameter
share of shell changing sides in window = 2.6 %
```
